# Pole-free bracketing of the electrostatic decay length in a double-gated fin: a program that tests the result

```python
"""Electrostatic decay length of a double-gated fin.

Result under test: an end disturbance in a depleted fin dies as exp(-z/lambda),
lambda = 1/k, where k is the smallest positive root of
    tan(k a) tan(k t) = r,   a = W/2,   r = eps_ox / eps_s.
W: fin width, t: oxide thickness, eps: relative permittivities, z: along channel.
The root is bracketed with the pole-free function
    F(k) = r cos(k a) cos(k t) - sin(k a) sin(k t).
Lengths are in nm, potentials in V. Independent road: finite elements for the
transverse eigenproblem and for the two-dimensional Laplace equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.sparse import csc_matrix, diags, kron
from scipy.sparse.linalg import splu


def bisect(function, low, high):
    """Halve a bracket with a sign change; return the point and step count."""
    sign_low = np.sign(function(low))
    assert sign_low * function(high) < 0
    steps = 0
    while high - low > 1e-14 * high:
        middle = 0.5 * (low + high)
        if sign_low * function(middle) > 0:
            low = middle
        else:
            high = middle
        steps += 1
    return 0.5 * (low + high), steps


def pole_free(k, a, t, r):
    return r * np.cos(k * a) * np.cos(k * t) - np.sin(k * a) * np.sin(k * t)


def smallest_root(a, t, r):
    high = min(np.pi / (2 * a), np.pi / (2 * t), np.sqrt(r / (a * t)))
    return bisect(lambda k: pole_free(k, a, t, r), 0.0, high)


def transverse_matrices(a, t, eps_x, eps_z, eps_ox, n, screen=0.0, sheet=0.0):
    """Linear elements across oxide, fin, oxide; zero potential on both gates."""
    h = np.concatenate([np.full(n, t / n), np.full(2 * n, a / n),
                        np.full(n, t / n)])
    in_fin = np.zeros(4 * n, dtype=bool)
    in_fin[n:3 * n] = True
    across = np.where(in_fin, eps_x, eps_ox)
    along = np.where(in_fin, eps_z, eps_ox)
    mobile = np.where(in_fin, screen, 0.0)

    def assemble(diagonal, off_diagonal):
        main = np.zeros(4 * n + 1)
        main[:-1] += diagonal
        main[1:] += diagonal
        full = np.diag(main) + np.diag(off_diagonal, 1) + np.diag(off_diagonal, -1)
        return full[1:-1, 1:-1]

    stiffness = assemble(across / h + mobile * h / 3, -across / h + mobile * h / 6)
    for node in (n - 1, 3 * n - 1):
        stiffness[node, node] += sheet
    mass = assemble(along * h / 3, along * h / 6)
    return stiffness, mass


def element_k(a, t, eps_x, eps_z, eps_ox, n=30, count=1, **extra):
    """Decay constants from two meshes, extrapolated to zero element size."""
    values = []
    for size in (n, 2 * n):
        stiffness, mass = transverse_matrices(a, t, eps_x, eps_z, eps_ox,
                                              size, **extra)
        values.append(eigh(stiffness, mass, eigvals_only=True,
                           subset_by_index=[0, count - 1]))
    return np.sqrt((4 * values[1] - values[0]) / 3), np.sqrt(values[1])


# Root against the lowest of all transverse modes, even and odd
worst = 0.0
cases = 0
for ratio in (0.01, 0.2, 1.0, 5.0, 100.0):
    for oxide in (0.05, 0.4, 1.0, 3.0, 20.0):
        root = smallest_root(1.0, oxide, ratio)[0]
        reference = element_k(1.0, oxide, 1.0, 1.0, ratio)[0][0]
        worst = max(worst, abs(root / reference - 1))
        cases += 1
assert worst < 2e-6

# A higher even mode at which the tangent product is infinity times zero
spectrum = element_k(1.0, 2.0, 1.0, 1.0, 0.5, count=6)[0]
assert np.min(abs(spectrum - np.pi / 2)) < 1e-4
assert abs(pole_free(np.pi / 2, 1.0, 2.0, 0.5)) < 1e-14

# Limits: equal permittivities, and small permittivity ratio
assert abs(smallest_root(1.0, 0.3, 1.0)[0] - np.pi / 2.6) < 1e-12
limit_errors = []
for ratio in (1e-2, 1e-3):
    square = smallest_root(1.0, 0.3, ratio)[0] ** -2
    limit_errors.append(square - 0.3 / ratio - (1 + 0.3 ** 2) / 3)
assert 9 < limit_errors[0] / limit_errors[1] < 11

# Worked example: rough typical values of a vertical GaN fin transistor
W, t, eps_s, eps_ox, L = 200.0, 15.0, 10.0, 9.0, 800.0
a, r = W / 2, eps_ox / eps_s
k, steps = smallest_root(a, t, r)
lam = 1 / k
k_max = min(np.pi / W, np.pi / (2 * t))
extrapolated, fine_mesh = element_k(a, t, eps_s, eps_s, eps_ox, count=3)
assert abs(extrapolated[0] / k - 1) < 1e-6
k_odd = extrapolated[1]
assert abs(np.cos(k_odd * a) * np.sin(k_odd * t)
           + r * np.sin(k_odd * a) * np.cos(k_odd * t)) < 1e-5
assert abs(pole_free(extrapolated[2], a, t, r)) < 1e-4

# Bisection on the tangent product across a pole returns the pole
false_root = bisect(lambda q: np.tan(q * a) * np.tan(q * t) - r,
                    0.95 * k_max, 1.3 * k_max)[0]
assert abs(false_root / k_max - 1) < 1e-12 and false_root > 1.05 * k

# Amplitude of the lowest mode and shift at mid-gate
A = np.cos(k * a) / np.sin(k * t)
c = 2 * r * np.cos(k * a) / (k ** 2 * t * (a + r * A ** 2 * t))
mid_shift = c / (2 * np.cosh(k * L / 2))

# Two-dimensional Laplace solution, far end at zero, two profiles at the near end
n, nz = 30, 200
hz = L / nz
Kx, Mx = transverse_matrices(a, t, eps_s, eps_s, eps_ox, n)
ones = np.ones(nz - 1)
Kz = diags([-ones[1:], 2 * ones, -ones[1:]], [-1, 0, 1]) / hz
Mz = diags([ones[1:], 4 * ones, ones[1:]], [-1, 0, 1]) * hz / 6
solver = splu(csc_matrix(kron(csc_matrix(Kx), Mz) + kron(csc_matrix(Mx), Kz)))
x = np.concatenate([np.linspace(-a - t, -a, n + 1), np.linspace(-a, a, 2 * n + 1)[1:],
                    np.linspace(a, a + t, n + 1)[1:]])[1:-1]
flat = np.minimum(1.0, (a + t - abs(x)) / t)
narrow = np.exp(-(x / 30.0) ** 2) * flat
axis_values, measured = [], []
for profile in (flat, narrow):
    load = np.zeros((len(x), nz - 1))
    load[:, -1] = -(Kx @ profile) * hz / 6 + (Mx @ profile) / hz
    axis = solver.solve(load.ravel()).reshape(load.shape)[2 * n - 1]
    axis_values.append(axis)
    near, far = round(500 / hz) - 1, round(300 / hz) - 1
    measured.append((near - far) * hz / np.log(axis[near] / axis[far]))
mid_solved = axis_values[0][nz // 2 - 1]
assert max(abs(np.array(measured) / lam - 1)) < 2e-3
assert abs(mid_solved / mid_shift - 1) < 3e-3

target = 0.010
L_target = 2 * lam * np.arccosh(c / (2 * target))

# Long-channel potential of the depleted fin
q, eps0, kB, hbar = const.e, const.epsilon_0, const.k, const.hbar
doping = 1e16                                   # cm^-3
charge = q * doping * 1e6 / eps0 * 1e-18         # V/nm^2
hump = charge * (a ** 2 / (2 * eps_s) + a * t / eps_ox)
source = np.zeros(len(x))
source[n - 1:3 * n] = charge * a / n
source[[n - 1, 3 * n - 1]] *= 0.5
assert abs(np.linalg.solve(Kx, source)[2 * n - 1] / hump - 1) < 1e-8
offset = 1.0                                    # V, flat-band offset
barrier = offset - hump
T_room, T_hot = 300.0, 423.0
density = [doping * np.exp(-barrier * q / (kB * T)) for T in (T_room, T_hot)]

# Neglected effects on the decay length
eps_x, eps_z = 9.5, 10.4
stretch = np.sqrt(eps_z / eps_x)
k_aniso = smallest_root(a * stretch, t, eps_ox / np.sqrt(eps_x * eps_z))[0]
assert abs(element_k(a, t, eps_x, eps_z, eps_ox)[0][0] / k_aniso - 1) < 1e-6
traps = 1e12                                    # cm^-2 eV^-1
sheet = q * traps * 1e4 / eps0 * 1e-9            # 1/nm
screen = charge / (kB * T_room / q)              # 1/nm^2, electrons at doping level


def lambda_with(screen_term, sheet_term):
    value = element_k(a, t, eps_s, eps_s, eps_ox, screen=screen_term,
                      sheet=sheet_term)[0][0]
    inner = np.sqrt(complex(value ** 2 - screen_term / eps_s))
    left = (eps_s * inner * np.tan(inner * a)).real
    right = eps_ox * value / np.tan(value * t) + sheet_term
    assert abs(left / right - 1) < 1e-4
    return 1 / value


lam_traps = lambda_with(0.0, sheet)
lam_dilute = lambda_with(0.01 * screen, 0.0)
lam_full = lambda_with(screen, 0.0)

# Degeneracy, confinement, gate tunnelling and field
mass = 0.2 * const.m_e
Nc = 2 * (mass * kB * T_room / (2 * np.pi * hbar ** 2)) ** 1.5
state_sum = quad(lambda s: 2 * s * s * np.exp(-s * s), 0, 10)[0]
Nc_direct = (2 * mass * kB * T_room / hbar ** 2) ** 1.5 / (2 * np.pi ** 2) * state_sum
assert abs(Nc / Nc_direct - 1) < 1e-8
k_wall = element_k(W / 4, W / 4, 1.0, 1.0, 1.0)[0][0]
confinement = (hbar * np.pi / (W * 1e-9)) ** 2 / (2 * mass) / q
assert abs((hbar * k_wall * 1e9) ** 2 / (2 * mass) / q / confinement - 1) < 1e-6
oxide_barrier, oxide_mass = 2.0, 0.3
kappa = np.sqrt(2 * oxide_mass * const.m_e * oxide_barrier * q) / hbar * 1e-9
exponent = 2 * kappa * t
growth = np.log(2 * expm(np.array([[0, kappa * t], [kappa * t, 0]]))[0, 0])
assert abs(2 * growth / exponent - 1) < 1e-8
axial_field = 10 * c * k                         # MV/cm for a 1 V end step, lowest mode on the axis
oxide_field = 10 * c * k * A
critical = 3.0                                  # MV/cm, rough

print(f"root tests: {cases} cases, largest relative difference {worst:.1e}")
print(f"fin width W = {W:.0f} nm, oxide t = {t:.0f} nm, gate length L = {L:.0f} nm")
print(f"eps_s = {eps_s:.1f}, eps_ox = {eps_ox:.1f}, ratio r = {r:.3f}")
print(f"first pole k_max = {k_max:.6f} 1/nm")
print(f"bracket cut sqrt(r/(a t)) = {np.sqrt(r / (a * t)):.6f} 1/nm")
print(f"root k = {k:.6f} 1/nm after {steps} bisections")
print(f"k a = {k * a:.4f}, k t = {k * t:.4f} rad")
print(f"tan(k a) = {np.tan(k * a):.4f}, tan(k t) = {np.tan(k * t):.4f}")
print(f"DECAY LENGTH lambda = {lam:.3f} nm = {lam * 1e-9 / const.value('Bohr radius'):.1f} bohr")
print(f"false root from tangent product = {false_root:.6f} 1/nm")
print(f"false decay length = {1 / false_root:.3f} nm")
print(f"estimate sqrt(a t/r) = {np.sqrt(a * t / r):.2f} nm")
print(f"estimate with (a^2+t^2)/3 = {np.sqrt(a * t / r + (a * a + t * t) / 3):.2f} nm")
print(f"estimate (W+2t)/pi = {(W + 2 * t) / np.pi:.2f} nm")
print(f"finite elements: lambda = {1 / extrapolated[0]:.3f} nm")
print(f"finite elements: mesh shift = {abs(1 / extrapolated[0] - 1 / fine_mesh[0]):.1e} nm")
print(f"next modes: odd {1 / k_odd:.2f} nm, even {1 / extrapolated[2]:.2f} nm")
print(f"2D solution, flat end profile: lambda = {measured[0]:.2f} nm")
print(f"2D solution, narrow end profile: lambda = {measured[1]:.2f} nm")
print(f"oxide amplitude A = {A:.4f}, end amplitude c = {c:.4f}")
print(f"L/lambda = {L / lam:.2f}")
print(f"mid-gate shift, formula = {1e3 * mid_shift:.3f} mV per V")
print(f"mid-gate shift, 2D solution = {1e3 * mid_solved:.3f} mV per V")
print(f"gate length for {1e3 * target:.0f} mV per V = {L_target:.0f} nm")
for width in (100.0, 400.0):
    print(f"W = {width:.0f} nm: lambda = {1 / smallest_root(width / 2, t, r)[0]:.2f} nm")
for other in (3.9, 20.0):
    print(f"eps_ox = {other:.1f}: lambda = {1 / smallest_root(a, t, other / eps_s)[0]:.2f} nm")
print(f"doping = {doping:.0e} cm^-3, flat-band offset = {offset:.1f} V")
print(f"centre rise from doping = {hump:.4f} V, barrier = {barrier:.4f} eV")
print(f"centre electrons: {density[0]:.1e} cm^-3 at {T_room:.0f} K")
print(f"centre electrons: {density[1]:.1e} cm^-3 at {T_hot:.0f} K")
print(f"anisotropy {eps_x} across, {eps_z} along: lambda = {1 / k_aniso:.2f} nm")
print(f"traps {traps:.0e} cm^-2 eV^-1: lambda = {lam_traps:.2f} nm")
print(f"electrons {0.01 * doping:.0e} cm^-3, {T_room:.0f} K: lambda = {lam_dilute:.2f} nm")
print(f"electrons {doping:.0e} cm^-3, {T_room:.0f} K: lambda = {lam_full:.2f} nm")
print(f"Debye length at doping level = {np.sqrt(eps_s / screen):.1f} nm")
print(f"mass {mass / const.m_e:.1f} m_e: doping/Nc at {T_room:.0f} K = {doping * 1e6 / Nc:.4f}")
print(f"confinement energy of a flat-bottomed box, donor potential left out = {1e3 * confinement:.4f} meV")
print(f"thermal energy at {T_room:.0f} K = {1e3 * kB * T_room / q:.2f} meV")
print(f"oxide barrier {oxide_barrier:.1f} eV, mass {oxide_mass:.1f} m_e")
print(f"gate tunnelling exponent at zero oxide field = {exponent:.1f}")
print(f"lowest-mode axial field = {axial_field:.3f} MV/cm per V")
print(f"lowest-mode oxide field at gate = {oxide_field:.3f} MV/cm per V")
print(f"end step for {critical:.0f} MV/cm from the lowest mode alone on the axis (not a breakdown limit) = {critical / axial_field:.1f} V")
print("checks complete")
```

Printed output:

```
root tests: 25 cases, largest relative difference 3.8e-09
fin width W = 200 nm, oxide t = 15 nm, gate length L = 800 nm
eps_s = 10.0, eps_ox = 9.0, ratio r = 0.900
first pole k_max = 0.015708 1/nm
bracket cut sqrt(r/(a t)) = 0.024495 1/nm
root k = 0.013470 1/nm after 47 bisections
k a = 1.3470, k t = 0.2021 rad
tan(k a) = 4.3936, tan(k t) = 0.2048
DECAY LENGTH lambda = 74.239 nm = 1402.9 bohr
false root from tangent product = 0.015708 1/nm
false decay length = 63.662 nm
estimate sqrt(a t/r) = 40.82 nm
estimate with (a^2+t^2)/3 = 71.24 nm
estimate (W+2t)/pi = 73.21 nm
finite elements: lambda = 74.239 nm
finite elements: mesh shift = 1.6e-03 nm
next modes: odd 37.07 nm, even 24.67 nm
2D solution, flat end profile: lambda = 74.22 nm
2D solution, narrow end profile: lambda = 74.21 nm
oxide amplitude A = 1.1059, end amplitude c = 1.2598
L/lambda = 10.78
mid-gate shift, formula = 5.758 mV per V
mid-gate shift, 2D solution = 5.753 mV per V
gate length for 10 mV per V = 718 nm
W = 100 nm: lambda = 42.34 nm
W = 400 nm: lambda = 137.92 nm
eps_ox = 3.9: lambda = 86.92 nm
eps_ox = 20.0: lambda = 68.49 nm
doping = 1e+16 cm^-3, flat-band offset = 1.0 V
centre rise from doping = 0.1206 V, barrier = 0.8794 eV
centre electrons: 1.7e+01 cm^-3 at 300 K
centre electrons: 3.3e+05 cm^-3 at 423 K
anisotropy 9.5 across, 10.4 along: lambda = 77.13 nm
traps 1e+12 cm^-2 eV^-1: lambda = 71.82 nm
electrons 1e+14 cm^-3, 300 K: lambda = 72.85 nm
electrons 1e+16 cm^-3, 300 K: lambda = 33.74 nm
Debye length at doping level = 37.8 nm
mass 0.2 m_e: doping/Nc at 300 K = 0.0045
confinement energy of a flat-bottomed box, donor potential left out = 0.0470 meV
thermal energy at 300 K = 25.85 meV
oxide barrier 2.0 eV, mass 0.3 m_e
gate tunnelling exponent at zero oxide field = 119.1
lowest-mode axial field = 0.170 MV/cm per V
lowest-mode oxide field at gate = 0.188 MV/cm per V
end step for 3 MV/cm from the lowest mode alone on the axis (not a breakdown limit) = 17.7 V
checks complete
```
